**Transverse spin absorbed by a ferromagnetic layer between normal metals**

The program computes $A=1-r_\uparrow^*r_\downarrow-t_\uparrow^*t_\downarrow$, whose real and imaginary parts give the damping-like and field-like spin deposited in a layer of thickness $d$. Here $r_\sigma$ and $t_\sigma$ are the reflection and transmission amplitudes for spin $\sigma$ along the majority-spin axis. It asserts that the closed amplitudes agree with direct integration of the wave equation, and that $A$ agrees with both the integrated exchange torque and an eight-equation spinor matching with arbitrary spin directions. It also asserts unitarity for each spin, zero torque at zero thickness, the thin-layer laws, and the thick-layer limit with the $1/d$ remainder that dominates at 80 nm. Further assertions cover mesh refinement and the contrast between one channel, which keeps oscillating, and the channel average, which settles. For the example parameters the averaged $A$ peaks near 1 nm with real part 1.38 and tends to $0.962+0.090i$ in thick layers. The output also sizes neglected effects for a 2 nm layer; scattering, with assumed mean free paths, changes the averaged $A$ most, by 24 % of its magnitude.

## Verification by program

```python
# Spin-transfer torque of a normal metal / ferromagnet / normal metal trilayer.
# Result under test: a spin s incident in a channel of normal wave number k
# deposits, in units of (hbar/2)*velocity,
#     Re(A) s_perp + Im(A) (n x s_perp),  A = 1 - conj(r_up) r_dn - conj(t_up) t_dn
# n: majority-spin axis of the slab; s_perp: part of s normal to n;
# r, t: reflection and transmission amplitudes of each spin; d: slab thickness.
# t is measured at the exit face; the common lead phase drops out of A.
# Each spin is separately unitary and A vanishes at d = 0.
# Lengths are in nm, energies in eV; C = 2m/hbar^2 in 1/(eV nm^2).
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

C = 2 * const.m_e * const.e / const.hbar**2 * 1e-18
E_F, V_UP, V_DN = 7.0, 0.5, 2.5
DELTA = V_DN - V_UP
K_F = np.sqrt(C * E_F)
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])


def wave_number(k, v):
    return np.sqrt(k**2 - C * v + 0j)


def interface(k, v, mass=1.0):
    g = wave_number(k, v) / mass
    return (k - g) / (k + g)


def slab(k, v, d, mass=1.0):
    rho = interface(k, v, mass)
    p = np.exp(1j * wave_number(k, v) * d)
    den = 1 - rho**2 * p**2
    return rho * (1 - p**2) / den, (1 - rho**2) * p / den


def absorbed(k, d, v_up=V_UP, v_dn=V_DN, mass_dn=1.0):
    ru, tu = slab(k, v_up, d)
    rd, td = slab(k, v_dn, d, mass_dn)
    return 1 - np.conj(ru) * rd - np.conj(tu) * td


GX, GW = np.polynomial.legendre.leggauss(16)


def channel_average(func, energy=E_F, panels=120):
    """Mean over conserved transverse wave vectors, split at the cutoffs.

    Panels crowd toward the lower end of each interval. Just above a cutoff
    a slab wave number is small and standing-wave resonances are narrow.
    """
    top = np.sqrt(C * energy)
    cuts = [np.sqrt(C * v) for v in (V_UP, V_DN) if 0 < v < energy]
    edges = [0.0] + sorted(cuts) + [top]
    x = np.linspace(0, 1, panels + 1)
    grid = x * (0.1 + 0.9 * x)
    half = np.diff(grid)[:, None] / 2
    u = (grid[:-1, None] + half * (1 + GX)).ravel()
    w = (half * GW).ravel()
    total = 0j
    for a, b in zip(edges[:-1], edges[1:]):
        k = a + (b - a) * np.sin(np.pi * u / 2)**2
        dk = (b - a) * np.pi / 2 * np.sin(np.pi * u) * w
        total += np.sum(func(k) * k * dk)
    return 2 * total / top**2


def average(d, energy=E_F, panels=120, **options):
    return channel_average(lambda k: absorbed(k, d, **options), energy, panels)


def match_spinor(chi, n, k, d):
    """Solve the eight continuity equations; return reflected, transmitted."""
    vectors = np.linalg.eigh(np.einsum('i,ijk->jk', n, PAULI))[1]
    m = np.zeros((8, 8), complex)
    m[0:2, 0:2] = -np.eye(2)
    m[2:4, 0:2] = k * np.eye(2)
    m[4:6, 6:8] = -np.eye(2)
    m[6:8, 6:8] = -k * np.eye(2)
    for j, (col, v) in enumerate(((1, V_UP), (0, V_DN))):
        q, s = wave_number(k, v), vectors[:, col]
        p = np.exp(1j * q * d)
        m[:, 2 + j] = np.concatenate([s, q * s, p * s, q * p * s])
        m[:, 4 + j] = np.concatenate([p * s, -q * p * s, s, -q * s])
    x = np.linalg.solve(m, np.concatenate([chi, k * chi, np.zeros(4)]))
    return x[0:2], x[6:8]


def spin(chi):
    return np.real(np.einsum('a,iab,b->i', np.conj(chi), PAULI, chi))


# Direct integration of the wave equation, including the exchange torque.
def integrate_waves(k, d):
    def rhs(x, y):
        return [y[1], (C * V_UP - k**2) * y[0], y[3],
                (C * V_DN - k**2) * y[2], np.conj(y[0]) * y[2]]
    start = np.array([1, 1j * k, 1, 1j * k, 0], complex)
    y = solve_ivp(rhs, (d, 0), start, method='DOP853',
                  rtol=1e-11, atol=1e-12).y[:, -1]
    inc = [(y[i] + y[i + 1] / (1j * k)) / 2 for i in (0, 2)]
    ref = [(y[i] - y[i + 1] / (1j * k)) / 2 for i in (0, 2)]
    overlap = -y[4] / (np.conj(inc[0]) * inc[1])
    r = [b / a for a, b in zip(inc, ref)]
    t = [1 / a for a in inc]
    return r, t, 1j * DELTA * C / (2 * k) * overlap


for k in (K_F, 6.0, 3.0):
    r, t, torque = integrate_waves(k, 1.0)
    for i, v in enumerate((V_UP, V_DN)):
        rf, tf = slab(k, v, 1.0)
        assert abs(rf - r[i]) < 1e-7 and abs(tf - t[i]) < 1e-7
        assert abs(abs(r[i])**2 + abs(t[i])**2 - 1) < 1e-7
    assert abs(torque - absorbed(k, 1.0)) < 1e-7
    half_sum = (abs(r[0] - r[1])**2 + abs(t[0] - t[1])**2) / 2
    assert abs(half_sum - absorbed(k, 1.0).real) < 1e-7

# Spinor matching with arbitrary incident spin and magnetic axis.
rng = np.random.default_rng(4)
unitarity_error = 0.0
zero_torque = 0.0
for k in (K_F, 10.0, 6.0, 3.0):
    for d in (0.3, 2.0, 15.0):
        n = rng.normal(size=3)
        n /= np.linalg.norm(n)
        chi = rng.normal(size=2) + 1j * rng.normal(size=2)
        chi /= np.linalg.norm(chi)
        R, T = match_spinor(chi, n, k, d)
        deposit = spin(chi) - spin(R) - spin(T)
        perp = spin(chi) - n * np.dot(n, spin(chi))
        A = absorbed(k, d)
        expected = A.real * perp + A.imag * np.cross(n, perp)
        assert np.allclose(deposit, expected, atol=1e-10)
        assert abs(np.dot(deposit, n)) < 1e-10
        states = np.linalg.eigh(np.einsum('i,ijk->jk', n, PAULI))[1]
        for col in (0, 1):
            R, T = match_spinor(states[:, col], n, k, d)
            same = states[:, col].conj()
            flux = abs(same @ R)**2 + abs(same @ T)**2
            unitarity_error = max(unitarity_error, abs(flux - 1))
        R, T = match_spinor(chi, n, k, 0.0)
        zero_torque = max(zero_torque,
                          np.linalg.norm(spin(chi) - spin(R) - spin(T)))
assert unitarity_error < 1e-10 and zero_torque < 1e-10

# Finite limit when the slab wave number goes to zero.
r, t = slab(K_F, (K_F**2 - 1e-8) / C, 1.0)
assert abs(t - 1 / (1 - 0.5j * K_F)) < 1e-6
assert abs(r + 0.5j * K_F / (1 - 0.5j * K_F)) < 1e-6

# Thin-slab laws, in one channel and after the channel average.
thin = 1e-4
phase = C * DELTA * thin / (2 * K_F)
assert abs(absorbed(K_F, thin).imag / phase - 1) < 5e-3
assert abs(absorbed(K_F, thin).real / phase**2 - 1) < 5e-3
thin = 1e-3
bu, bd = C * V_UP * thin / 2, C * V_DN * thin / 2
log_law = (bu - bd)**2 / K_F**2 / (bd**2 - bu**2) * (
    bd**2 * np.log(1 + K_F**2 / bd**2) - bu**2 * np.log(1 + K_F**2 / bu**2))
thin_mean = average(thin)
assert abs(thin_mean.imag / (K_F * thin * DELTA / E_F) - 1) < 1e-2
assert abs(thin_mean.real / log_law - 1) < 1e-2

# Thick-slab limit and the oscillating 1/d remainder that dominates at 80 nm.
limit = channel_average(
    lambda k: 1 - np.conj(interface(k, V_UP)) * interface(k, V_DN))
ku, kd = wave_number(K_F, V_UP).real, wave_number(K_F, V_DN).real
period = 2 * np.pi / (ku - kd)
pass_factor = ((1 - interface(K_F, V_UP)**2)
               * (1 - interface(K_F, V_DN)**2)).real
envelope = 2 * pass_factor / (K_F**2 * (1 / kd - 1 / ku))
thick = 80.0
remainder = 1j * envelope / thick * np.exp(1j * (kd - ku) * thick)
thick_mean = average(thick, panels=2000)
refinement = abs(thick_mean - average(thick, panels=4000))
assert refinement < 1e-8
assert abs(average(20.0) - average(20.0, panels=1000)) < 1e-5
assert abs(thick_mean - limit - remainder) < 0.05 * abs(remainder)

# One channel keeps swinging; the channel average settles.
window = thick + np.linspace(0, period, 41)
swing_one = np.ptp([absorbed(K_F, d).real for d in window])
swing_mean = np.ptp([average(d, panels=400).real for d in window])
assert swing_one > 1.5 and swing_mean < 0.05

# Thickness scan.
scan = np.arange(0, 30.001, 0.05)
curve = np.array([average(d) for d in scan])
peak = int(np.argmax(curve.real))
outside = scan[np.abs(curve - limit) > 0.1 * abs(limit)]

# Effects left out of the model, sized for the example layer.
D = 2.0
base = average(D)
kT = const.k * 300.0 / const.e
x = np.linspace(-15, 15, 121)
energies = E_F + kT * x
weights = energies / np.cosh(x / 2)**2
thermal = sum(w * average(D, energy=e)
              for w, e in zip(weights, energies)) / weights.sum()
STEP = 0.2
rough = np.mean([average(D + s) for s in (-STEP, 0, STEP)])
PATH_UP, PATH_DN = 5.0, 1.0
damp_up, damp_dn = ku / (C * PATH_UP), kd / (C * PATH_DN)
scattered = average(D, v_up=V_UP - 1j * damp_up, v_dn=V_DN - 1j * damp_dn)
MASS_DN = 2.0
heavy = average(D, mass_dn=MASS_DN)
SPIN_LENGTH = 40.0

# Torque for a polarized one-way incident current, fully transverse.
J_IN = 10.0      # MA/cm^2
M_S = 1400.0     # kA/m
unit_torque = const.hbar / (2 * const.e) * J_IN * 1e10
torque = unit_torque * base
field = torque / (M_S * 1e3 * D * 1e-9)


def show(z):
    return f"{round(z.real, 4) + 0.0:.4f}, {round(z.imag, 4) + 0.0:.4f}"


print(f"Fermi energy {E_F:.1f} eV; V_up {V_UP:.1f} eV; V_dn {V_DN:.1f} eV")
print(f"exchange splitting {DELTA:.1f} eV; 2m/hbar^2 {C:.4f} 1/(eV nm^2)")
print(f"lead Fermi wave number {K_F:.4f} 1/nm")
print(f"slab wave numbers, normal incidence: up {ku:.4f}, dn {kd:.4f} 1/nm")
print(f"precession period, normal incidence {period:.4f} nm")
print(f"channels with evanescent up {V_UP / E_F:.4f}, dn {V_DN / E_F:.4f}")
print(f"largest unitarity error {unitarity_error:.1e}")
print(f"largest zero-thickness torque {zero_torque:.1e} (hbar/2)v")
print(f"One channel: normal incidence, d = {D:.1f} nm (Re, Im)")
for name, v in (("up", V_UP), ("dn", V_DN)):
    r, t = slab(K_F, v, D)
    print(f"  {name}: interface rho {interface(K_F, v).real:.4f}")
    print(f"  {name}: r = {show(r)}; T = {show(t)}")
    print(f"  {name}: |r|^2 = {abs(r)**2:.6f}; |T|^2 = {abs(t)**2:.6f}")
print("Absorbed A (Re, Im): normal incidence | channel average")
for d in (0.0, 0.1, 0.25, 0.5, 1.0, 1.5, 2.0, 3.0, 5.0, 10.0, 20.0):
    print(f"  d = {d:5.2f} nm: {show(absorbed(K_F, d))} | {show(average(d))}")
print(f"thick limit of average A: {show(limit)}")
print(f"largest average Re A {curve[peak].real:.4f} at {scan[peak]:.2f} nm")
print(f"last scan point over 10 % from limit: {outside[-1]:.2f} nm")
print(f"remainder envelope: {envelope:.4f} nm / d")
print(f"at 80 nm: change of average A on mesh refinement {refinement:.1e}")
print(f"at 80 nm: |average A - limit| {abs(thick_mean - limit):.5f}")
print(f"at 80 nm: predicted remainder size {abs(remainder):.5f}")
print(f"Re A swing past 80 nm: one {swing_one:.4f}, mean {swing_mean:.4f}")
print(f"incident polarized current {J_IN:.1f} MA/cm^2; M_s {M_S:.0f} kA/m")
print(f"torque per area for A = 1: {unit_torque * 1e6:.3f} uJ/m^2")
print(f"torque per area (Re, Im part): {show(torque * 1e6)} uJ/m^2")
print(f"torque / (M_s d) (Re, Im part): {show(field * 1e3)} mT")
print(f"Neglected effects at {D:.1f} nm; base average A: {show(base)}")
for name, value in (("300 K", thermal), (f"steps +-{STEP} nm", rough),
                    ("scattering", scattered), ("heavy minority", heavy)):
    change = 100 * abs(value - base) / abs(base)
    print(f"  {name}: A = {show(value)}; change {change:.2f} % of |A|")
print(f"  assumed mean free paths: up {PATH_UP:.1f}, dn {PATH_DN:.1f} nm")
print(f"  assumed minority mass {MASS_DN:.1f} electron masses")
print(f"  spin relaxation d/length: {100 * D / SPIN_LENGTH:.1f} %"
      f" for length {SPIN_LENGTH:.0f} nm")
print("PASS")
```

Running it gives:

```
Fermi energy 7.0 eV; V_up 0.5 eV; V_dn 2.5 eV
exchange splitting 2.0 eV; 2m/hbar^2 26.2468 1/(eV nm^2)
lead Fermi wave number 13.5546 1/nm
slab wave numbers, normal incidence: up 13.0616, dn 10.8679 1/nm
precession period, normal incidence 2.8642 nm
channels with evanescent up 0.0714, dn 0.3571
largest unitarity error 1.1e-15
largest zero-thickness torque 5.2e-16 (hbar/2)v
One channel: normal incidence, d = 2.0 nm (Re, Im)
  up: interface rho 0.0185
  up: r = 0.0259, -0.0170; T = 0.5478, 0.8360
  up: |r|^2 = 0.000960; |T|^2 = 0.999040
  dn: interface rho 0.1100
  dn: r = 0.0145, 0.0543; T = -0.9645, 0.2580
  dn: |r|^2 = 0.003156; |T|^2 = 0.996844
Absorbed A (Re, Im): normal incidence | channel average
  d =  0.00 nm: 0.0000, 0.0000 | 0.0000, 0.0000
  d =  0.10 nm: 0.0342, 0.2055 | 0.1168, 0.3069
  d =  0.25 nm: 0.1554, 0.5268 | 0.4419, 0.6102
  d =  0.50 nm: 0.5612, 0.8816 | 0.9769, 0.6642
  d =  1.00 nm: 1.5652, 0.7914 | 1.3832, 0.1671
  d =  1.50 nm: 1.9795, -0.1360 | 1.1240, -0.2097
  d =  2.00 nm: 1.3133, -0.9493 | 0.7791, -0.1234
  d =  3.00 nm: 0.0549, 0.2816 | 0.9411, 0.2945
  d =  5.00 nm: 1.0382, -0.9793 | 0.8355, 0.0518
  d = 10.00 nm: 1.9688, 0.0463 | 0.9752, 0.0226
  d = 20.00 nm: 0.0127, -0.1186 | 0.9560, 0.1239
thick limit of average A: 0.9621, 0.0898
largest average Re A 1.3832 at 1.00 nm
last scan point over 10 % from limit: 6.95 nm
remainder envelope: 0.6956 nm / d
at 80 nm: change of average A on mesh refinement 1.1e-10
at 80 nm: |average A - limit| 0.00872
at 80 nm: predicted remainder size 0.00870
Re A swing past 80 nm: one 1.9636, mean 0.0170
incident polarized current 10.0 MA/cm^2; M_s 1400 kA/m
torque per area for A = 1: 32.911 uJ/m^2
torque per area (Re, Im part): 25.6415, -4.0618 uJ/m^2
torque / (M_s d) (Re, Im part): 9.1577, -1.4506 mT
Neglected effects at 2.0 nm; base average A: 0.7791, -0.1234
  300 K: A = 0.7792, -0.1234; change 0.01 % of |A|
  steps +-0.2 nm: A = 0.7985, -0.1123; change 2.83 % of |A|
  scattering: A = 0.9206, 0.0028; change 24.03 % of |A|
  heavy minority: A = 0.7615, -0.1131; change 2.59 % of |A|
  assumed mean free paths: up 5.0, dn 1.0 nm
  assumed minority mass 2.0 electron masses
  spin relaxation d/length: 5.0 % for length 40 nm
PASS
```
